**The result under comment.** An electron travels at constant speed $v$ parallel to the flat face of a half space, at distance $b$ outside it. With electrostatic (non-retarded) fields, the loss probability per path length and angular frequency is

$$\frac{dP}{dx\,d\omega}=\frac{e^2}{2\pi^2\varepsilon_0\hbar v^2}\,K_0\!\left(\frac{2\omega b}{v}\right)\mathrm{Im}\,g(\omega),\qquad g=\frac{\varepsilon-1}{\varepsilon+1}.$$

In Gaussian units the prefactor reads $2e^2/(\pi\hbar v^2)$, because $e^2/(4\pi\varepsilon_0)$ becomes $e^2$.

**Conventions and premises.** SI units; $e>0$, and the electron has charge $-e$. Vacuum fills $z>0$, and the medium, local and isotropic with relative permittivity $\varepsilon(\omega)$, fills $z<0$. The electron is at $(vt,0,b)$. Fields vary as $e^{-i\omega t}$, so an absorbing medium has $\mathrm{Im}\,\varepsilon>0$ at $\omega>0$. The vector $\mathbf Q=(Q_x,Q_y)$ lies in the surface and $Q=|\mathbf Q|$. "Non-retarded" means that the fields are computed with $c\to\infty$.

## Comment 1. Where the factor $(\varepsilon-1)/(\varepsilon+1)$ comes from

**Problem 1.** Find the potential that the medium sends back into the vacuum. Which frequency belongs to each $\mathbf Q$?

**Solution.** The charge density contains $\delta(x-vt)$, whose Fourier component at $Q_x$ carries the time factor $e^{-iQ_xvt}$. Each $\mathbf Q$ therefore has one frequency, $\omega=Q_xv$, whatever $Q_y$ is. Write

$$\phi(\mathbf r,t)=\int\frac{d^2Q}{(2\pi)^2}\,e^{i(Q_xx+Q_yy-Q_xvt)}\,\phi_{\mathbf Q}(z).$$

In the vacuum, Poisson's equation becomes $\phi_{\mathbf Q}''-Q^2\phi_{\mathbf Q}=(e/\varepsilon_0)\,\delta(z-b)$. The direct part is

$$\phi^{\rm dir}_{\mathbf Q}=-\frac{e}{2\varepsilon_0Q}\,e^{-Q|z-b|},$$

since its slope jumps by $e/\varepsilon_0$ at $z=b$. Near the surface it has the form $a\,e^{Qz}$ with $a=-(e/2\varepsilon_0Q)\,e^{-Qb}$.

Add a reflected part $A\,e^{-Qz}$ in the vacuum and take $B\,e^{Qz}$ in the medium. Two conditions hold at $z=0$:

- The potential is continuous: $a+A=B$.
- The normal displacement is continuous: $a-A=\varepsilon B$.

Eliminating $B$ gives $A=-g\,a$, so

$$\phi^{\rm ind}_{\mathbf Q}(z)=\frac{e}{2\varepsilon_0Q}\,g(Q_xv)\,e^{-Q(z+b)}\qquad(z>0).$$

*Check at rest.* For $v=0$ the factor $g$ is a constant. With $\int_0^\infty e^{-Qd}J_0(QR)\,dQ=1/\sqrt{R^2+d^2}$ and $d=z+b$, the sum over $\mathbf Q$ is the potential of a charge $+eg$ at depth $b$. This is the image charge of electrostatics. The moving electron has an image too, but each frequency component of it carries its own complex strength.

*A remark on depth.* Since $Q\ge|Q_x|=\omega/v$, the field at frequency $\omega$ falls inside the medium at least as fast as $e^{-\omega|z|/v}$. The length $v/\omega$ is thus the scale which the thickness must exceed by far if the half space is to stand for a finite block.

## Comment 2. Why the imaginary part alone brakes the electron

**Problem 2.** Compute the force along the path and show that it opposes the motion for an absorbing medium.

**Solution.** The force is $F_x=-eE_x=e\,\partial_x\phi^{\rm ind}$, taken at the electron. There the plane-wave factor equals 1 and $z+b=2b$:

$$F_x=\frac{e^2}{2\varepsilon_0}\int\frac{d^2Q}{(2\pi)^2}\,\frac{iQ_x}{Q}\,g(Q_xv)\,e^{-2Qb}.$$

The response in time is real, hence $g(-\omega)=g^*(\omega)$. Pair the point $(Q_x,Q_y)$ with $(-Q_x,Q_y)$:

$$iQ_x\left[g(\omega)-g^*(\omega)\right]=-2Q_x\,\mathrm{Im}\,g(\omega).$$

The real part drops out. What remains is the drag

$$-F_x=\frac{e^2}{4\pi^2\varepsilon_0}\int_0^\infty dQ_x\,Q_x\,\mathrm{Im}\,g(Q_xv)\int_{-\infty}^{\infty}dQ_y\,\frac{e^{-2Qb}}{Q}.$$

For its sign, write $g=1-2/(\varepsilon+1)$. Then

$$\mathrm{Im}\,g=\frac{2\,\mathrm{Im}\,\varepsilon}{|\varepsilon+1|^2},$$

which is positive where the medium absorbs. So $-F_x>0$, and the electron loses energy.

The factor 2 in the exponent also has its origin here. The field decays over a distance $b$ on the way to the surface, and the reflected field decays over $b$ again on the way back.

## Comment 3. How an exponential turns into a Bessel function

**Problem 3.** Do the integral over $Q_y$, and check the drag with a response for which it can be found by another route.

**Solution.** Let $q=Q_x>0$ and substitute $Q_y=q\sinh t$. Then $Q=q\cosh t$ and $dQ_y/Q=dt$, so

$$\int_{-\infty}^{\infty}dQ_y\,\frac{e^{-2Qb}}{Q}=\int_{-\infty}^{\infty}e^{-2qb\cosh t}\,dt=2K_0(2qb).$$

The last step is the integral representation of $K_0$ for positive argument. With $q=\omega/v$ the drag becomes

$$-F_x=\frac{e^2}{2\pi^2\varepsilon_0v^2}\int_0^\infty d\omega\,\omega\,K_0\!\left(\frac{2\omega b}{v}\right)\mathrm{Im}\,g(\omega).$$

One factor $1/v$ comes from $dQ_x=d\omega/v$, the other from the force component $Q_x=\omega/v$.

*Check.* Take the test response $g=i\omega\tau$ with a constant time $\tau$. Since $\int_0^\infty s^2K_0(2s)\,ds=\pi/16$, the formula gives

$$-F_x=\frac{e^2\tau v}{32\pi\varepsilon_0b^3}.$$

The other route keeps the whole $\mathbf Q$ plane and uses polar coordinates, $Q_x=Q\cos\theta$. The drag is then

$$-F_x=\frac{e^2v\tau}{8\pi^2\varepsilon_0}\int_0^{2\pi}\cos^2\theta\,d\theta\int_0^\infty Q^2e^{-2Qb}\,dQ=\frac{e^2v\tau}{8\pi^2\varepsilon_0}\cdot\pi\cdot\frac{1}{4b^3},$$

which is the same force, found without a Bessel function.

## Comment 4. From a force to a probability

**Problem 4.** The drag is one number, while the loss probability is a function of $\omega$. What allows the integrand to be read off?

**Solution.** Let the target start in its ground state, so that the electron can only give energy away. A loss of $\hbar\omega$ then contributes $\hbar\omega$ to the work done on the target, and energy balance per path length reads

$$-F_x=\int_0^\infty d\omega\,\hbar\omega\,\frac{dP}{dx\,d\omega}.$$

Equal integrals do not by themselves have equal integrands. The missing argument is linearity. To first order in the coupling, Fermi's golden rule makes the loss density at $\omega$ proportional to the absorptive response of the target at that same $\omega$. Both sides are thus integrals over $\mathrm{Im}\,g(\omega)$ with weights that do not depend on the medium. They agree for every passive response, including one concentrated near a single frequency. The weights must then agree frequency by frequency, and division by $\hbar\omega$ gives

$$\frac{dP}{dx\,d\omega}=\frac{e^2}{2\pi^2\varepsilon_0\hbar v^2}\,K_0\!\left(\frac{2\omega b}{v}\right)\mathrm{Im}\,g(\omega).$$

This density belongs to $\omega$. A spectrum plotted against the energy loss $E=\hbar\omega$ has the density $dP/(dx\,dE)=\hbar^{-1}\,dP/(dx\,d\omega)$.

## Comment 5. What a warm target changes

**Problem 5.** Let the target be in equilibrium at temperature $T$. How is the loss density related to the classical drag?

**Solution.** The electron can now also gain energy. Let $p_+$ be the density of losses at $\omega$ and $p_-$ that of gains. The drag measures the net energy transfer and fixes the difference

$$p_+-p_-=p_0,$$

where $p_0$ is the expression of Problem 4 with $\varepsilon$ taken at temperature $T$.

Loss and gain join the same pairs of target states by conjugate matrix elements, as long as recoil of the electron is left out. The starting state of a gain lies higher by $\hbar\omega$, and its Boltzmann weight is smaller accordingly: $p_-=e^{-\hbar\omega/k_BT}p_+$. Hence

$$p_+=\frac{p_0}{1-e^{-\hbar\omega/k_BT}}=(1+n)\,p_0,\qquad p_-=n\,p_0,\qquad n=\frac{1}{e^{\hbar\omega/k_BT}-1}.$$

For $T\to0$, $n$ vanishes and Problem 4 returns.

## Comment 6. The two limits, with their constants

**Problem 6.** Let $x=2\omega b/v$. Find $K_0(x)$ for $x\to0$ and $x\to\infty$, including the factors that stand beside the logarithm and the exponential.

**Solution.** Start from $K_0(x)=\int_0^\infty e^{-x\cosh t}\,dt$ and write $1=(1-\tanh t)+\tanh t$.

*Small $x$.* In the first part, $x$ may be set to zero, and $\int_0^\infty(1-\tanh t)\,dt=\ln2$. In the second part let $u=\cosh t$. This gives $\int_1^\infty e^{-xu}\,du/u$, the exponential integral $E_1(x)$, which tends to $-\ln x-\gamma_E$ with Euler's constant $\gamma_E$. Together,

$$K_0(x)\to\ln\frac2x-\gamma_E=\ln\frac{v}{\omega b}-\gamma_E\qquad(b\ll v/\omega).$$

The logarithm has a simple source. The integrand $dQ_y/Q$ behaves as $dQ_y/|Q_y|$ between $|Q_y|\sim\omega/v$, where $Q_x$ stops mattering, and $|Q_y|\sim1/(2b)$, where the exponential cuts it off.

*Large $x$.* Only small $t$ contributes, so $\cosh t\to1+t^2/2$ and the integral is Gaussian:

$$K_0(x)\to\sqrt{\frac{\pi}{2x}}\,e^{-x}=\sqrt{\frac{\pi v}{4\omega b}}\;e^{-2\omega b/v}\qquad(b\gg v/\omega).$$

The probability thus decays over the length $v/(2\omega)$, half of the field's decay length $v/\omega$.

## Comment 7. Where an oxide vibration appears

**Problem 7.** Describe one polar vibration by

$$\varepsilon(\omega)=\varepsilon_\infty+\frac{S\,\omega_T^2}{\omega_T^2-\omega^2-i\gamma\omega},$$

with positive $S$ and $\gamma$, and $\varepsilon_\infty\ge1$. Where does $\mathrm{Im}\,g$ have its resonance, and how strong is it?

**Solution.** Insert $\varepsilon$ into $g=1-2/(\varepsilon+1)$ and collect the denominators:

$$g=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+1}+\frac{2}{\varepsilon_\infty+1}\,\frac{\omega_s^2-\omega_T^2}{\omega_s^2-\omega^2-i\gamma\omega},\qquad \omega_s^2=\omega_T^2\left(1+\frac{S}{\varepsilon_\infty+1}\right).$$

The resonance has kept its damping $\gamma$ but moved from $\omega_T$ to $\omega_s$. For $\gamma\to0$, $\omega_s$ is the frequency at which $\varepsilon=-1$. The zero of $\varepsilon$ lies at $\omega_L$, with $\omega_L^2=\omega_T^2(1+S/\varepsilon_\infty)$. Because $\varepsilon_\infty<\varepsilon_\infty+1$, the order is $\omega_T<\omega_s<\omega_L$. The aloof electron has no resonance at $\omega_L$, for $g$ is regular at $\varepsilon=0$.

For the strength, set $u=\omega/\omega_s$ and $\eta=\gamma/\omega_s$. The integral needed is

$$\int_0^\infty\frac{\eta\,u^2\,du}{(1-u^2)^2+\eta^2u^2}=\int_0^\infty\frac{\eta\,du}{(u-1/u)^2+\eta^2}.$$

The substitution $u\to1/u$ multiplies the integrand by $1/u^2$ and leaves the integral unchanged. Take the mean of both forms and use $y=u-1/u$, for which $dy=(1+1/u^2)\,du$. The integral becomes $\tfrac12\int_{-\infty}^\infty\eta\,dy/(y^2+\eta^2)=\pi/2$, whatever the damping. Therefore

$$\int_0^\infty\omega\,\mathrm{Im}\,g\,d\omega=\frac{\pi(\omega_s^2-\omega_T^2)}{\varepsilon_\infty+1}.$$

As $\gamma\to0$ this fixed area gathers at $\omega_s$. The expected number of losses on a path of length $\ell$ is then

$$N_0(b)=\ell\,\frac{e^2}{2\pi\varepsilon_0\hbar v^2}\,\frac{\omega_s^2-\omega_T^2}{(\varepsilon_\infty+1)\,\omega_s}\,K_0\!\left(\frac{2\omega_sb}{v}\right).$$

## Comment 8. An amorphous oxide edge in the Si–O stretch region

**Problem 8.** A beam of 10000 eV electrons runs along the flat edge of a thick model oxide, which stands for amorphous SiO$_2$ near its Si–O stretch vibration. The assumed parameters are $\hbar\omega_T=$ 130 meV, $\hbar\gamma=$ 10 meV, $S=$ 0.7 and $\varepsilon_\infty=$ 2. Find the position of the loss line and the number of losses on a path of 1000 nm, within a much longer edge, for distances from 10 to 300 nm.

**Solution.** Amorphous structure enters through the premise of an isotropic $\varepsilon$. All numbers below belong to the model.

*Speed and lengths.* From $v/c=\sqrt{1-(1+E_{\rm kin}/m_ec^2)^{-2}}$ one finds $v/c=$ 0.195. Problem 7 gives $\hbar\omega_s=$ 144 meV, between $\hbar\omega_T$ and $\hbar\omega_L=$ 151 meV. The field length is $v/\omega_s=$ 267 nm, and the decay length of the probability is half of it, 133 nm. The edge must extend far beyond the field length along the beam, across it and in depth.

*What $c\to\infty$ does in the vacuum.* With finite $c$ the decay constant there is $\sqrt{Q^2-\omega^2/c^2}$ instead of $Q$. Since $Q\ge\omega/v$, the relative reduction is at most $1-\sqrt{1-v^2/c^2}=$ 0.0192. This bound concerns the vacuum decay constant; the calculation keeps the premise $c\to\infty$ throughout.

*Distance dependence.* The table uses $x=2\omega_sb/v$. The column $N_0$ is the narrow-line formula. The column $N$ integrates the full density over all $\omega>0$ with the assumed $\gamma$. Both refer to the ground state of the target.

| $b$ (nm) | $x$ | $K_0(x)$ | $\ln(2/x)-\gamma_E$ | $\sqrt{\pi/2x}\,e^{-x}$ | $N_0$ | $N$ |
|---|---|---|---|---|---|---|
| 10 | 0.0750 | 2.71 | 2.71 | 4.24 | 0.0480 | 0.0470 |
| 30 | 0.225 | 1.64 | 1.61 | 2.11 | 0.0290 | 0.0285 |
| 100 | 0.750 | 0.610 | 0.403 | 0.683 | 0.0108 | 0.0107 |
| 300 | 2.25 | 0.0839 | −0.696 | 0.0879 | 0.00149 | 0.00157 |

At the smallest distance the logarithmic form agrees with $K_0$ within one percent. At the largest it has turned negative, while the exponential form agrees within a tenth. The edge can thus be followed from one regime into the other at a single loss energy.

*Height of the line.* At $\omega=\omega_s$,

$$\mathrm{Im}\,g=\frac{2(\omega_s^2-\omega_T^2)}{(\varepsilon_\infty+1)\,\gamma\,\omega_s},$$

which equals 1.82. For $b=$ 30 nm and the same path, the spectrum there has the density 0.00185 per meV.

*Does the line move with distance?* Apart from a constant factor, $1/\mathrm{Im}\,g$ is $u^3-(2-\eta^2)u+1/u$. Its derivative $3u^2-(2-\eta^2)-1/u^2$ increases with $u$, so $\mathrm{Im}\,g$ has a single maximum, at

$$u_0^2=\frac{2-\eta^2+\sqrt{(2-\eta^2)^2+12}}{6}.$$

This corresponds to 144.29 meV. At and above that point $K_0$ falls while $\mathrm{Im}\,g$ does not rise. The maximum of the product therefore lies lower. For $b=$ 300 nm it is found at 144.05 meV. A small shift of this kind is a property of the probe and needs no change in the oxide.

*Temperature.* At $T=$ 300 K the occupation at $\omega_s$ is $n=$ 0.00377. By Problem 5 the loss density there is multiplied by $1+n$, and a gain line of relative height $n/(1+n)=$ 0.00376 appears at the mirrored energy.

*Separating beam and material.* At a fixed loss energy the ratio of the densities at two distances is a ratio of two $K_0$ values, and $\varepsilon$ cancels. Between 10 and 300 nm the density at $\hbar\omega_s$ drops by the factor 32.3. Conversely, at fixed $b$ and $v$, dividing the ground-state spectrum by the prefactor and by $K_0(2\omega b/v)$ returns $\mathrm{Im}\,g(\omega)$ of the edge.